# Debugging a numerical check: Temperature sensitivity of the erbium luminescence ratio on a chip

```python
"""Luminescence-ratio thermometry with two thermally coupled erbium levels.

Result under test: R = C exp(-D/(k T)) has relative sensitivity
S = (1/R) dR/dT = D/(k T^2), about 1.1 percent per kelvin for
D = 700 cm^-1 and T = 300 K.
R: upper-band photon counts / lower-band photon counts
D: level separation (cm^-1); k: Boltzmann constant (cm^-1/K)
C: degeneracy ratio times ratio of detected photon emission rates
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

K = const.k / (const.h * const.c * 100.0)
GAP = 700.0
T0 = 300.0
G_UP, G_LOW = 12, 4
EMISSION_RATIO = 3.0
C = EMISSION_RATIO * G_UP / G_LOW
DOWN_RATE = 1.0e7       # total downward exchange rate at T0, 1/s
LOSS_LOW, LOSS_UP = 2.0e3, 5.0e3  # losses to all other levels, 1/s


def sensitivity(temp):
    return GAP / (K * temp**2)


def log_slope(function, temp, step=0.05):
    return (np.log(function(temp + step))
            - np.log(function(temp - step))) / (2 * step)


def phonon_number(temp):
    return 1.0 / np.expm1(GAP / 2 / (K * temp))


STATE_RATE = DOWN_RATE / (G_LOW * (phonon_number(T0) + 1)**2)


def master_ratio(temp, loss_low=1.0, loss_up=1.0):
    """Steady population ratio of 4 lower and 12 upper states, upper fed."""
    n = phonon_number(temp)
    size = G_LOW + G_UP
    rates = np.zeros((size, size))  # entry [i, j]: rate from j to i
    rates[:G_LOW, G_LOW:] = STATE_RATE * (n + 1)**2
    rates[G_LOW:, :G_LOW] = STATE_RATE * n**2
    losses = np.r_[np.full(G_LOW, loss_low), np.full(G_UP, loss_up)]
    matrix = np.diag(rates.sum(axis=0) + losses) - rates
    feed = np.r_[np.zeros(G_LOW), np.ones(G_UP)]
    population = np.linalg.solve(matrix, feed)
    return population[G_LOW:].sum() / population[:G_LOW].sum()


def infer_temperature(relative_ratio):
    return 1.0 / (1.0 / T0 - K / GAP * np.log(relative_ratio))


# Boltzmann ratio and sensitivity against the master equation.
# The small test losses of 1/s perturb the ratio by about one part in 10^6.
boltzmann = G_UP / G_LOW * np.exp(-GAP / (K * T0))
assert abs(master_ratio(T0) / boltzmann - 1) < 5e-6
for temp in (300.0, 350.0, 400.0):
    assert abs(log_slope(master_ratio, temp) / sensitivity(temp) - 1) < 1e-5
S0 = sensitivity(T0)
one_kelvin_change = master_ratio(T0 + 1) / master_ratio(T0) - 1
assert 0.0105 < S0 < 0.0115
assert 0.0105 < one_kelvin_change < 0.0115
R0 = C * boltzmann

# Hot spot: inverse formula against a root of the master equation.
HOT_FACTOR = 1.60
hot_temp = infer_temperature(HOT_FACTOR)
hot_root = brentq(lambda t: master_ratio(t) / master_ratio(T0) - HOT_FACTOR,
                  300.0, 450.0)
assert abs(hot_temp - hot_root) < 1e-3
linear_temp = T0 + (HOT_FACTOR - 1) / S0

# Counting noise: linear propagation against random Poisson counts.
LOW_COUNTS = 1.0e6
up_counts = R0 * LOW_COUNTS
relative_noise = np.sqrt(1 / up_counts + 1 / LOW_COUNTS)
temp_noise = relative_noise / S0
rng = np.random.default_rng(12)
samples = rng.poisson(up_counts, 200000) / rng.poisson(LOW_COUNTS, 200000)
sampled_noise = np.std(infer_temperature(samples / R0))
assert abs(sampled_noise / temp_noise - 1) < 0.015

# Incomplete mixing, with feeding into the upper level.
up_rate = DOWN_RATE * boltzmann
mixing_error = LOSS_LOW / up_rate
real_ratio = master_ratio(T0, LOSS_LOW, LOSS_UP)
assert abs(real_ratio / ((up_rate + LOSS_LOW) / DOWN_RATE) - 1) < 1e-9
mixing_bias = mixing_error / S0
full_bias = infer_temperature(real_ratio / boltzmann) - T0
assert abs(full_bias / mixing_bias - 1) < 0.01

# Crystal-field splitting: intensity-weighted energies.
LOW_LEVELS = np.array([-40.0, 40.0])
UP_LEVELS = GAP + np.array([-100.0, -60.0, -20.0, 20.0, 60.0, 100.0])


def band(levels, emission, temp):
    return np.sum(emission * np.exp(-levels / (K * temp)))


def mean_energy(levels, emission, temp):
    weights = emission * np.exp(-levels / (K * temp))
    return np.sum(levels * weights) / np.sum(weights)


def split_gap(up_emission, low_emission):
    return (mean_energy(UP_LEVELS, up_emission, T0)
            - mean_energy(LOW_LEVELS, low_emission, T0))


for up_em, low_em in ((np.ones(6), np.ones(2)),
                      (np.array([1., 4., 2., 5., 3., 1.]),
                       np.array([3., 1.]))):
    slope = log_slope(lambda t: band(UP_LEVELS, up_em, t)
                      / band(LOW_LEVELS, low_em, t), T0)
    assert abs(slope / (split_gap(up_em, low_em) / (K * T0**2)) - 1) < 1e-5
effective_gap = split_gap(np.ones(6), np.ones(2))
split_S = effective_gap / (K * T0**2)

# Leakage of lower-band light into the upper-band window.
LEAK = 0.01
leak_S = S0 * R0 / (R0 + LEAK)
leak_slope = log_slope(lambda t: EMISSION_RATIO * master_ratio(t) + LEAK, T0)
assert abs(leak_slope / leak_S - 1) < 1e-5

# Drift of the level separation and of the emission-rate ratio.
GAP_DRIFT = 0.01
C_DRIFT = 1.0e-4
gap_term = -GAP_DRIFT / (K * T0)
drift_S = S0 + gap_term + C_DRIFT
drift_slope = log_slope(
    lambda t: C * (1 + C_DRIFT * (t - T0))
    * np.exp(-(GAP + GAP_DRIFT * (t - T0)) / (K * t)), T0)
assert abs(drift_slope / drift_S - 1) < 1e-5

# Heat released in the phosphor layer warms it and the silicon below it.
# Laser light absorbed in the silicon itself is left out.
POWER, RADIUS, THICKNESS = 1.0e-4, 1.0e-5, 1.0e-6  # W, m, m
KAPPA_LAYER, KAPPA_SI = 1.0, 150.0                # W/(m K)
flux = POWER / (np.pi * RADIUS**2)
layer_rise = flux * THICKNESS / (3 * KAPPA_LAYER)
cells = 300
dz = THICKNESS / cells
link = KAPPA_LAYER / dz
heat_matrix = (np.diag(np.full(cells, 2 * link))
               - np.diag(np.full(cells - 1, link), 1)
               - np.diag(np.full(cells - 1, link), -1))
heat_matrix[0, 0] = 3 * link     # half-cell path to the cold base
heat_matrix[-1, -1] = link       # no heat leaves through the top
profile = np.linalg.solve(heat_matrix, np.full(cells, flux / cells))
assert abs(profile.mean() / layer_rise - 1) < 1e-4
silicon_rise = POWER / (2 * np.pi * KAPPA_SI * RADIUS)
# Substitution r = RADIUS/u maps the infinite radial path to 0 < u < 1.
radial_rise = quad(lambda u: POWER / (2 * np.pi * KAPPA_SI * (RADIUS / u)**2)
                   * RADIUS / u**2, 0, 1)[0]
assert abs(radial_rise / silicon_rise - 1) < 1e-9

print(f"Boltzmann constant: {K:.6f} cm^-1/K")
print(f"Level separation D: {GAP:.0f} cm^-1")
gap_mev = GAP * 100 * const.h * const.c / const.e * 1000
print(f"Level separation D converted: {gap_mev:.2f} meV")
print(f"Reference temperature: {T0:.0f} K")
print(f"Thermal energy kT at reference: {K*T0:.2f} cm^-1")
print(f"D/k: {GAP/K:.2f} K")
print(f"D/(kT) at reference: {GAP/(K*T0):.4f} (no unit)")
print(f"Degeneracies upper, lower: {G_UP}, {G_LOW} (no unit)")
print(f"Emission-rate ratio: {EMISSION_RATIO:.1f} (no unit)")
print(f"Prefactor C: {C:.1f} (no unit)")
print(f"Population ratio at 300 K: {boltzmann:.5f} (no unit)")
print(f"Photon-count ratio R at 300 K: {R0:.4f} (no unit)")
for temp in (300.0, 350.0, 400.0):
    print(f"Sensitivity S at {temp:.0f} K: {100*sensitivity(temp):.4f} %/K")
print(f"Master-equation slope at 300 K: "
      f"{100*log_slope(master_ratio, T0):.4f} %/K")
print(f"Ratio change from 300 to 301 K: {100*one_kelvin_change:.4f} %")
print(f"Hot-spot ratio / reference ratio: {HOT_FACTOR:.2f} (no unit)")
print(f"Hot-spot temperature, inverse formula: {hot_temp:.2f} K")
print(f"Hot-spot temperature, master equation: {hot_root:.2f} K")
print(f"Hot-spot temperature, straight line: {linear_temp:.2f} K")
print(f"Lower-band counts: {LOW_COUNTS:.0f} photons")
print(f"Upper-band counts: {up_counts:.0f} photons")
print(f"Relative noise of ratio: {100*relative_noise:.4f} %")
print(f"Temperature noise, formula: {temp_noise:.4f} K")
print(f"Temperature noise, random counts: {sampled_noise:.4f} K")
print(f"Downward exchange rate: {DOWN_RATE:.2e} 1/s")
print(f"Upward exchange rate: {up_rate:.3e} 1/s")
print(f"Loss rates lower, upper: {LOSS_LOW:.0f}, {LOSS_UP:.0f} 1/s")
print(f"Ratio excess from incomplete mixing: {100*mixing_error:.3f} %")
print(f"Temperature bias from mixing, linear: {mixing_bias:.3f} K")
print(f"Temperature bias from mixing, full: {full_bias:.3f} K")
print("Split lower levels: " + ", ".join(f"{e:.0f}" for e in LOW_LEVELS)
      + " cm^-1")
print("Split upper levels: " + ", ".join(f"{e:.0f}" for e in UP_LEVELS)
      + " cm^-1")
print(f"Effective separation with splitting: {effective_gap:.2f} cm^-1")
print(f"Sensitivity with splitting: {100*split_S:.4f} %/K")
print(f"Leak fraction of lower band: {100*LEAK:.1f} %")
print(f"Sensitivity with leakage: {100*leak_S:.4f} %/K")
print(f"Assumed drift of D: {GAP_DRIFT:.3f} cm^-1/K")
print(f"Sensitivity term from drift of D: {100*gap_term:.4f} %/K")
print(f"Assumed relative drift of C: {100*C_DRIFT:.4f} %/K")
print(f"Sensitivity with both drifts: {100*drift_S:.4f} %/K")
print(f"Absorbed laser power: {POWER*1e3:.2f} mW")
print(f"Spot radius: {RADIUS*1e6:.1f} um")
print(f"Phosphor thickness: {THICKNESS*1e6:.1f} um")
print(f"Phosphor thermal conductivity: {KAPPA_LAYER:.1f} W/(m K)")
print(f"Silicon thermal conductivity, rough: {KAPPA_SI:.0f} W/(m K)")
print(f"Absorbed power per area: {flux/1e4:.2f} W/cm^2")
print(f"Mean laser heating of phosphor: {layer_rise:.4f} K")
print(f"Silicon heating by heat from phosphor, estimate: {silicon_rise:.4f} K")
print("verified")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 130, in <module>
    assert abs(leak_slope / leak_S - 1) < 1e-5
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The program counted the degeneracy ratio twice in the photon-count ratio at 300 K: it multiplied the prefactor C, which already contains 12/4, by the population ratio, which contains it too. That made the ratio three times too large, so the leakage formula disagreed with the numerical slope. The ratio is now C exp(-D/kT), and a new test compares it with the master equation. No formula or tolerance changes, but the expected upper-band counts fall to a third, so the counting noise of the temperature and the effect of leakage both come out larger than the faulty value would have given.

Diff:

```diff
@@ -40,5 +40,5 @@
 
 def master_ratio(temp, loss_low=1.0, loss_up=1.0):
-    """Steady population ratio of 4 lower and 12 upper states, upper fed."""
+    """Steady population ratio of 12 upper to 4 lower states, upper fed."""
     n = phonon_number(temp)
     size = G_LOW + G_UP
@@ -67,5 +67,8 @@
 assert 0.0105 < S0 < 0.0115
 assert 0.0105 < one_kelvin_change < 0.0115
-R0 = C * boltzmann
+
+# Photon-count ratio: C already contains the degeneracy ratio.
+R0 = C * np.exp(-GAP / (K * T0))
+assert abs(EMISSION_RATIO * master_ratio(T0) / R0 - 1) < 5e-6
 
 # Hot spot: inverse formula against a root of the master equation.
```

The mended program passes:

```
Boltzmann constant: 0.695035 cm^-1/K
Level separation D: 700 cm^-1
Level separation D converted: 86.79 meV
Reference temperature: 300 K
Thermal energy kT at reference: 208.51 cm^-1
D/k: 1007.14 K
D/(kT) at reference: 3.3571 (no unit)
Degeneracies upper, lower: 12, 4 (no unit)
Emission-rate ratio: 3.0 (no unit)
Prefactor C: 9.0 (no unit)
Population ratio at 300 K: 0.10450 (no unit)
Photon-count ratio R at 300 K: 0.3135 (no unit)
Sensitivity S at 300 K: 1.1190 %/K
Sensitivity S at 350 K: 0.8222 %/K
Sensitivity S at 400 K: 0.6295 %/K
Master-equation slope at 300 K: 1.1190 %/K
Ratio change from 300 to 301 K: 1.1216 %
Hot-spot ratio / reference ratio: 1.60 (no unit)
Hot-spot temperature, inverse formula: 348.84 K
Hot-spot temperature, master equation: 348.84 K
Hot-spot temperature, straight line: 353.62 K
Lower-band counts: 1000000 photons
Upper-band counts: 313511 photons
Relative noise of ratio: 0.2047 %
Temperature noise, formula: 0.1829 K
Temperature noise, random counts: 0.1829 K
Downward exchange rate: 1.00e+07 1/s
Upward exchange rate: 1.045e+06 1/s
Loss rates lower, upper: 2000, 5000 1/s
Ratio excess from incomplete mixing: 0.191 %
Temperature bias from mixing, linear: 0.171 K
Temperature bias from mixing, full: 0.171 K
Split lower levels: -40, 40 cm^-1
Split upper levels: 600, 640, 680, 720, 760, 800 cm^-1
Effective separation with splitting: 685.69 cm^-1
Sensitivity with splitting: 1.0962 %/K
Leak fraction of lower band: 1.0 %
Sensitivity with leakage: 1.0845 %/K
Assumed drift of D: 0.010 cm^-1/K
Sensitivity term from drift of D: -0.0048 %/K
Assumed relative drift of C: 0.0100 %/K
Sensitivity with both drifts: 1.1243 %/K
Absorbed laser power: 0.10 mW
Spot radius: 10.0 um
Phosphor thickness: 1.0 um
Phosphor thermal conductivity: 1.0 W/(m K)
Silicon thermal conductivity, rough: 150 W/(m K)
Absorbed power per area: 31.83 W/cm^2
Mean laser heating of phosphor: 0.1061 K
Silicon heating by heat from phosphor, estimate: 0.0106 K
verified
```
